**Mean time to a barrier top against the overdamped escape time**

The program tests that, for overdamped motion over a smooth barrier that is high on both sides, the mean first-passage time from the well bottom to the top is half the mean time to reach the next well bottom. Here $U$ is the potential, $kT$ the thermal energy, $D$ the diffusion coefficient, $E$ the barrier height, $L$ the distance from top to well bottom, $\sigma$ the thermal width of the top, and $\tau$ the mean time to leave the top for either well bottom. It asserts that the double-integral formula agrees with linear solutions of the backward equation on a fine lattice, and that the slowest relaxation rate, found by diagonalization, matches both mean times. It also asserts the relation between the two times and $\tau$, with and without symmetry, and a mean of two attempts per escape in simulated random walks. Further assertions cover the Kramers time, the Gaussian profile across the top, and the corrections for a cubic term, an unequal cusp, a misplaced marker and a gradient of mobility. For a vacancy in a model tantalum-oxide film with a barrier of 9.72 $kT$, the output gives 4670 s to the top and 9341 s to escape, a ratio of 0.49996. The remaining lines size the effects that the model neglects; most of them change the escape time far more than the ratio. The second vacancy is treated without electrodes; ideal metal film faces would almost cancel its effect. The 1.7% drop in escape time for real hops comes from setting each saddle by the mean energy of its two sites, not from discreteness itself.

## Program and output

```python
"""
Result under test: for overdamped motion over a smooth barrier that is high on
both sides, the mean first-passage time from the well bottom to the barrier top is half the mean
escape time (first arrival at the bottom of the well beyond). For a landscape
symmetric about the top the ratio is exactly 1/2 - tau/T_escape.

Symbols: U potential energy (eV), x position (nm), kT thermal energy (eV),
D diffusion coefficient (nm^2/s), E barrier height (eV), L distance from top
to well bottom (nm), kappa curvature (eV/nm^2), sigma = sqrt(kT/kappa_top),
tau mean time to leave the interval between the two well bottoms from the top.
Example: an oxygen vacancy in a tantalum-oxide film, rough typical values,
in an assumed quartic double well with reflecting film faces.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.stats import norm

K_B = const.k / const.e
TEMPERATURE = 358.0
KT = K_B * TEMPERATURE
E = 0.30
L = 4.0
WALL = 6.0
HOP = 0.25
HOP_ENERGY = 0.80
ATTEMPT = 1.0e13
CHARGE = 2


def hop_rate_at(temperature):
    """Rate of hops in one direction on a flat landscape, 1/s."""
    return ATTEMPT * np.exp(-HOP_ENERGY / (K_B * temperature))


HOP_RATE = hop_rate_at(TEMPERATURE)
D = HOP_RATE * HOP**2


def quartic(height):
    return lambda x: height * ((x / L)**2 - 1)**2


def passage_time(potential, start, target, kT=KT, diffusion=D,
                 left_wall=-WALL, hop_slope=0.0, n=20001):
    """Double-integral mean first-passage time, reflecting left wall.
    hop_slope: gradient of the hop energy, D(x) = D exp(-hop_slope x/kT)."""
    before = np.linspace(left_wall, start, n)
    path = np.linspace(start, target, n)
    weight = trapezoid(np.exp(-potential(before) / kT), before)
    inner = weight + cumulative_trapezoid(
        np.exp(-potential(path) / kT), path, initial=0)
    outer = np.exp((potential(path) + hop_slope * path) / kT)
    return trapezoid(outer * inner, path) / diffusion


def lattice_rates(potential, sites, kT=KT, diffusion=D, hop_slope=0.0):
    """Detailed-balance hop rates up and down from each site."""
    h = sites[1] - sites[0]
    middle = (sites[1:] + sites[:-1]) / 2
    base = diffusion / h**2 * np.exp(-hop_slope * middle / kT)
    rise = np.diff(potential(sites)) / (2 * kT)
    up = np.append(base * np.exp(-rise), 0.0)
    down = np.append(0.0, base * np.exp(rise))
    return up, down


def solve_backward(up, down, source, fixed):
    """Solve generator*f = -source, with f given on the fixed sites."""
    n = len(up)
    diagonal = -(up + down)
    right, left = up.copy(), down.copy()
    rhs = -np.ones(n) * source
    for site, value in fixed.items():
        diagonal[site], right[site], left[site] = 1.0, 0.0, 0.0
        rhs[site] = value
    bands = np.zeros((3, n))
    bands[0, 1:] = right[:-1]
    bands[1] = diagonal
    bands[2, :-1] = left[1:]
    return solve_banded((1, 1), bands, rhs)


def extrema(potential):
    """Left minimum, barrier top, right minimum."""
    def lowest(f, lo, hi):
        return minimize_scalar(f, bounds=(lo, hi), method="bounded",
                               options={"xatol": 1e-9}).x
    return (lowest(potential, -5.5, -2.0),
            lowest(lambda x: -potential(x), -1.5, 1.5),
            lowest(potential, 2.0, 5.5))


def close(value, reference, relative):
    return abs(value - reference) <= relative * abs(reference)


# ---- main example: quadrature against the backward equation on a fine lattice
U = quartic(E)
kappa_well, kappa_top = 8 * E / L**2, 4 * E / L**2
step = 1e-3
for point, curvature in ((L, kappa_well), (0.0, -kappa_top)):
    numeric = (U(point + step) - 2 * U(point) + U(point - step)) / step**2
    assert close(numeric, curvature, 1e-4)
sigma = np.sqrt(KT / kappa_top)
T_top = passage_time(U, -L, 0.0)
T_escape = passage_time(U, -L, L)
tau = passage_time(U, 0.0, L, left_wall=0.0)

fine = np.linspace(-WALL, WALL, 601)
A, B, C = 100, 300, 500
up, down = lattice_rates(U, fine)
assert close(solve_backward(up, down, 1, {B: 0})[A], T_top, 2e-3)
assert close(solve_backward(up, down, 1, {C: 0})[A], T_escape, 2e-3)
assert close(solve_backward(up, down, 1, {A: 0, C: 0})[B], tau, 2e-3)
assert abs(T_top / T_escape - 0.5) < 1e-3

# ---- slowest relaxation rate of the whole double well
modes = eigh_tridiagonal(up + down, -np.sqrt(up[:-1] * down[1:]),
                         eigvals_only=True, select="i", select_range=(0, 1))
slow_rate = modes[1]
assert close(slow_rate * T_top, 1.0, 5e-3)
assert close(slow_rate * T_escape, 2.0, 5e-3)

# ---- Kramers time, improving as the barrier grows in units of kT


def kramers_time(kT):
    return (2 * np.pi * kT * np.exp(E / kT)
            / (D * np.sqrt(kappa_well * kappa_top)))


warm_error = abs(T_escape / kramers_time(KT) - 1)
cold_error = abs(passage_time(U, -L, L, kT=KT / 3) / kramers_time(KT / 3) - 1)
assert warm_error < 0.08 and cold_error < 0.02 and cold_error < warm_error

# ---- profile of the passage time across the top
profile = []
for m in (-1, 1, 2, 3):
    share = passage_time(U, -L, m * sigma) / T_escape
    assert abs(share - norm.cdf(m)) < 0.02
    profile.append((m, share, norm.cdf(m)))

# ---- approach to one half; exact identity with tau from the lattice
approach = []
for height in (0.03, 0.10, 0.20, 0.30):
    V = quartic(height)
    full = passage_time(V, -L, L)
    ratio = passage_time(V, -L, 0.0) / full
    u, d = lattice_rates(V, fine)
    exit_time = solve_backward(u, d, 1, {A: 0, C: 0})[B]
    assert abs(ratio - (0.5 - exit_time / full)) < 1e-3
    approach.append((height, height / KT, ratio))
assert all(p[2] < q[2] < 0.5 for p, q in zip(approach, approach[1:]))

# ---- recrossing relation without symmetry
read_voltage = 0.10
bias_slope = CHARGE * read_voltage / (2 * WALL)


def low_tilted(x):
    return quartic(0.10)(x) - bias_slope * x


u, d = lattice_rates(low_tilted, fine)
success_chance = solve_backward(u, d, 0, {A: 0, C: 1})[B]
exit_time = solve_backward(u, d, 1, {A: 0, C: 0})[B]
assert abs(success_chance - 0.5) > 0.05
assert close((passage_time(low_tilted, -L, 0.0) + exit_time) / success_chance,
             passage_time(low_tilted, -L, L), 3e-3)

# ---- random walks over a low barrier: attempts and raw visits to the top
walk_height, walk_hop, walkers = 0.10, 0.5, 4000
coarse = np.linspace(-WALL, WALL, 25)
a, b, c = 4, 12, 20
u, d = lattice_rates(quartic(walk_height), coarse)
wait, chance_up = 1 / (u + d), u / (u + d)
rng = np.random.default_rng(7)
position = np.full(walkers, a)
armed = np.ones(walkers, dtype=bool)
clock, first = np.zeros(walkers), np.zeros(walkers)
attempts = np.zeros(walkers, dtype=int)
visits = np.zeros(walkers, dtype=int)
finished = []
while position.size:
    clock += wait[position]
    position += np.where(rng.random(position.size) < chance_up[position], 1, -1)
    at_top = position == b
    visits += at_top
    fresh = at_top & armed
    first = np.where(fresh & (attempts == 0), clock, first)
    attempts += fresh
    armed = (armed & ~at_top) | (position == a)
    done = position == c
    if done.any():
        finished.append(np.array([first[done], clock[done],
                                  attempts[done], visits[done]]))
        keep = ~done
        position, armed, clock = position[keep], armed[keep], clock[keep]
        first, attempts, visits = first[keep], attempts[keep], visits[keep]
walk_first, walk_escape, walk_attempts, walk_visits = np.concatenate(
    finished, axis=1).mean(axis=1)
lattice_ratio = (solve_backward(u, d, 1, {b: 0})[a]
                 / solve_backward(u, d, 1, {c: 0})[a])
assert abs(walk_attempts - 2) < 0.10
assert abs(walk_first / walk_escape - lattice_ratio) < 0.04


def mean_visits(potential, sites, start, top, end):
    """Mean number of arrivals at the top before the end site."""
    u, d = lattice_rates(potential, sites)
    at_top = np.zeros(len(sites))
    at_top[top] = 1
    return solve_backward(u, d, at_top, {end: 0})[start] * (u + d)[top]


assert close(walk_visits, mean_visits(quartic(walk_height), coarse, a, b, c),
             0.08)
real_sites = np.linspace(-WALL, WALL, 49)
visits_hop = mean_visits(U, real_sites, 8, 24, 40)
visits_half = mean_visits(U, np.linspace(-WALL, WALL, 97), 16, 48, 80)
assert close(visits_hop, sigma * np.sqrt(2 * np.pi) / HOP, 0.08)
assert close(visits_half, 2 * sigma * np.sqrt(2 * np.pi) / HOP, 0.08)

# ---- discrete hops of the real length, saddles set by mean site energy
u, d = lattice_rates(U, real_sites)
hop_escape = solve_backward(u, d, 1, {40: 0})[8]
hop_ratio = solve_backward(u, d, 1, {24: 0})[8] / hop_escape
assert abs(hop_ratio - 0.5) < 1e-3
shifted_sites = (np.arange(48) - 23.5) * HOP
u, d = lattice_rates(U, shifted_sites)
past_ratio = (solve_backward(u, d, 1, {24: 0})[8]
              / solve_backward(u, d, 1, {39: 0})[8])
assert abs(past_ratio - 0.5 - HOP / (2 * sigma * np.sqrt(2 * np.pi))) < 0.01

# ---- read bias: moved top, old marker, and the cubic correction


def tilted(x):
    return U(x) - bias_slope * x


left, top, right = extrema(tilted)
bias_escape = passage_time(tilted, left, right)
bias_ratio = passage_time(tilted, left, top) / bias_escape
marker_ratio = passage_time(tilted, left, 0.0) / bias_escape
curvature = 4 * E / L**2 - 12 * E * top**2 / L**4
third = 24 * E * top / L**4


def cubic_shift(kT):
    return -third * np.sqrt(kT) / (3 * np.sqrt(2 * np.pi) * curvature**1.5)


cold_ratio = (passage_time(tilted, left, top, kT=KT / 3)
              / passage_time(tilted, left, right, kT=KT / 3))
assert close(bias_ratio - 0.5, cubic_shift(KT), 0.30)
assert close(cold_ratio - 0.5, cubic_shift(KT / 3), 0.10)
assert abs(marker_ratio - norm.cdf(-top / sigma)) < 0.02

# ---- unequal cusp: no local symmetry, no factor one half
cusp_left, cusp_right = 4.0, 2.0


def cusp(x):
    return E * (1 - np.where(x < 0, -x / cusp_left, x / cusp_right))


cusp_ratio = (passage_time(cusp, -cusp_left, 0.0, left_wall=-cusp_left)
              / passage_time(cusp, -cusp_left, cusp_right,
                             left_wall=-cusp_left))
assert abs(cusp_ratio - cusp_left / (cusp_left + cusp_right)) < 2e-3

# ---- gradient of the hop energy across the film
hop_energy_change = 0.05
gradient = hop_energy_change / (2 * WALL)
gradient_ratio = (passage_time(U, -L, 0.0, hop_slope=gradient)
                  / passage_time(U, -L, L, hop_slope=gradient))
u, d = lattice_rates(U, fine, hop_slope=gradient)
assert abs(gradient_ratio - solve_backward(u, d, 1, {B: 0})[A]
           / solve_backward(u, d, 1, {C: 0})[A]) < 1e-3
assert abs(gradient_ratio - norm.cdf(-gradient * sigma / KT)) < 5e-3

# ---- second, fixed vacancy beside the left well, unscreened, no electrodes
permittivity, lateral = 25.0, 5.0
coulomb = (CHARGE**2 * const.e / (4 * np.pi * const.epsilon_0 * permittivity)
           * 1e9)


def with_neighbour(x):
    return U(x) + coulomb / np.sqrt((x + L)**2 + lateral**2)


n_left, n_top, n_right = extrema(with_neighbour)
neighbour_escape = passage_time(with_neighbour, n_left, n_right)
neighbour_ratio = passage_time(with_neighbour, n_left, n_top) / neighbour_escape

# ---- tunnelling in a single hop, heating, read field
quantum = const.hbar * 2 * np.pi * ATTEMPT / const.e
tunnel_factor = 1 + (quantum / KT)**2 / 24
hot = TEMPERATURE + 10
hot_escape = passage_time(U, -L, L, kT=K_B * hot,
                          diffusion=hop_rate_at(hot) * HOP**2)
read_field = read_voltage / (2 * WALL) * 10
breakdown_field = 4.0

print(f"temperature {TEMPERATURE:.0f} K, kT = {KT:.5f} eV")
print(f"barrier E = {E:.2f} eV = {E / KT:.2f} kT; L = {L:.1f} nm")
print(f"film thickness {2 * WALL:.0f} nm, hop length {HOP:.2f} nm")
print(f"hop energy {HOP_ENERGY:.2f} eV, attempt frequency {ATTEMPT:.0e} Hz")
print(f"one-way hop rate {HOP_RATE:.2f} 1/s")
print(f"diffusion coefficient D = {D:.3f} nm^2/s = {D * 1e-14:.2e} cm^2/s")
print(f"curvature: well {kappa_well:.4f}, top {kappa_top:.4f} eV/nm^2")
print(f"barrier-top width sigma = {sigma:.4f} nm")
print(f"mean time to top = {T_top:.1f} s = {T_top / 3600:.3f} h")
print(f"mean escape time = {T_escape:.1f} s = {T_escape / 3600:.3f} h")
print(f"ratio top/escape = {T_top / T_escape:.6f}")
print(f"tau from top = {tau:.4f} s; tau/escape = {tau / T_escape:.2e}")
print(f"Kramers time = {kramers_time(KT):.1f} s")
print(f"Kramers relative error {warm_error:.4f}; at kT/3 {cold_error:.4f}")
print(f"slowest relaxation rate = {slow_rate:.4e} 1/s")
print(f"rate*time to top {slow_rate * T_top:.5f}; "
      f"rate*escape {slow_rate * T_escape:.5f}")
for m, share, gaussian in profile:
    print(f"target {m:+d} sigma: share {share:.4f}, Gaussian {gaussian:.4f}")
for height, reduced, ratio in approach:
    print(f"E = {height:.2f} eV = {reduced:.2f} kT: top/escape {ratio:.5f}")
print(f"walks: {walkers}, E = {walk_height:.2f} eV, hop {walk_hop:.2f} nm")
print(f"walks: mean attempts {walk_attempts:.3f}, visits {walk_visits:.3f}")
print(f"walks: top/escape {walk_first / walk_escape:.4f}, "
      f"linear solution {lattice_ratio:.4f}")
print(f"visits to top, E = {E:.2f} eV, hop {HOP:.3f} nm: {visits_hop:.2f}")
print(f"visits to top, E = {E:.2f} eV, hop {HOP / 2:.3f} nm: {visits_half:.2f}")
print(f"tilted low barrier: success chance from x=0 {success_chance:.4f}")
print(f"cusp sides {cusp_left:.0f} and {cusp_right:.0f} nm: "
      f"top/escape {cusp_ratio:.4f}")
print(f"real hops: escape/continuum {hop_escape / T_escape:.4f}, "
      f"top/escape {hop_ratio:.5f}")
print(f"top between sites, first site past it: ratio {past_ratio:.4f}")
print(f"read bias {read_voltage:.2f} V: slope {bias_slope:.5f} eV/nm")
print(f"bias: top moves to {top:.4f} nm")
print(f"bias: escape/unbiased {bias_escape / T_escape:.4f}")
print(f"bias: ratio at moved top {bias_ratio:.4f}, "
      f"cubic formula {0.5 + cubic_shift(KT):.4f}")
print(f"bias: ratio at old marker x=0 {marker_ratio:.4f}")
print(f"hop energy change {hop_energy_change:.2f} eV over film: "
      f"ratio {gradient_ratio:.4f}")
print(f"second vacancy {lateral:.0f} nm beside left well, "
      f"permittivity {permittivity:.0f}")
print(f"its energy at left well {coulomb / lateral:.4f} eV")
print(f"with it: escape/alone {neighbour_escape / T_escape:.4f}, "
      f"ratio at moved top {neighbour_ratio:.4f}")
print(f"single-hop tunnelling raises D by factor {tunnel_factor:.3f}")
print(f"vibration periods per stay at a site {ATTEMPT / (2 * HOP_RATE):.2e}")
print(f"escape time at {hot:.0f} K = {hot_escape:.1f} s")
print(f"read field {read_field:.4f} MV/cm; "
      f"rough breakdown field {breakdown_field:.0f} MV/cm")
print("success")
```

Output:

```
temperature 358 K, kT = 0.03085 eV
barrier E = 0.30 eV = 9.72 kT; L = 4.0 nm
film thickness 12 nm, hop length 0.25 nm
hop energy 0.80 eV, attempt frequency 1e+13 Hz
one-way hop rate 54.69 1/s
diffusion coefficient D = 3.418 nm^2/s = 3.42e-14 cm^2/s
curvature: well 0.1500, top 0.0750 eV/nm^2
barrier-top width sigma = 0.6414 nm
mean time to top = 4670.1 s = 1.297 h
mean escape time = 9341.1 s = 2.595 h
ratio top/escape = 0.499955
tau from top = 0.4162 s; tau/escape = 4.46e-05
Kramers time = 8939.9 s
Kramers relative error 0.0449; at kT/3 0.0134
slowest relaxation rate = 2.1416e-04 1/s
rate*time to top 1.00017; rate*escape 2.00052
target -1 sigma: share 0.1657, Gaussian 0.1587
target +1 sigma: share 0.8342, Gaussian 0.8413
target +2 sigma: share 0.9712, Gaussian 0.9772
target +3 sigma: share 0.9969, Gaussian 0.9987
E = 0.03 eV = 0.97 kT: top/escape 0.39843
E = 0.10 eV = 3.24 kT: top/escape 0.48091
E = 0.20 eV = 6.48 kT: top/escape 0.49899
E = 0.30 eV = 9.72 kT: top/escape 0.49996
walks: 4000, E = 0.10 eV, hop 0.50 nm
walks: mean attempts 1.974, visits 6.126
walks: top/escape 0.4859, linear solution 0.4807
visits to top, E = 0.30 eV, hop 0.250 nm: 6.71
visits to top, E = 0.30 eV, hop 0.125 nm: 13.21
tilted low barrier: success chance from x=0 0.7568
cusp sides 4 and 2 nm: top/escape 0.6665
real hops: escape/continuum 0.9828, top/escape 0.49996
top between sites, first site past it: ratio 0.5759
read bias 0.10 V: slope 0.01667 eV/nm
bias: top moves to -0.2229 nm
bias: escape/unbiased 0.1337
bias: ratio at moved top 0.5084, cubic formula 0.5072
bias: ratio at old marker x=0 0.6406
hop energy change 0.05 eV over film: ratio 0.4641
second vacancy 5 nm beside left well, permittivity 25
its energy at left well 0.0461 eV
with it: escape/alone 0.7287, ratio at moved top 0.5013
single-hop tunnelling raises D by factor 1.075
vibration periods per stay at a site 9.14e+10
escape time at 368 K = 3649.1 s
read field 0.0833 MV/cm; rough breakdown field 4 MV/cm
success
```
